# Gaussian interface-roughness scattering: Bessel-function rate and its peak in correlation length: a numerical check

```python
"""
Result under test (atomic units): for electrons of mass m and wavevector k in one
subband, scattered by an interface of rms height D with autocorrelation
D^2 exp(-r^2/L^2), the unscreened momentum relaxation rate is
    1/tau = pi m F^2 D^2 L^2 exp(-z) [I0(z) - I1(z)],   z = (k L)^2 / 2,
where F is the mean force normal to the interface and I0, I1 are modified Bessel
functions. At fixed k it has one maximum as a function of L, at finite x = k L;
at fixed L it decreases monotonically with k.
The example is a silicon (100) inversion layer with rough typical parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive, iv, j0, airy, ai_zeros

BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
TIME_PS = sc.physical_constants["atomic unit of time"][0] * 1e12
FIELD_MVCM = 10 * HARTREE_EV / BOHR_NM
MOBILITY_CM2 = BOHR_NM**2 * 1e-14 / (TIME_PS * 1e-12 * HARTREE_EV)
KELVIN = sc.k / sc.e / HARTREE_EV
MEV = 1000 * HARTREE_EV


def spectrum(q, height, length):
    return np.pi * height**2 * length**2 * np.exp(-(q * length)**2 / 4)


def bessel_factor(z):
    return ive(0, z) - ive(1, z)


def relaxation_rate(k, length, mass, force, height):
    return (np.pi * mass * (force * height * length)**2
            * bessel_factor((k * length)**2 / 2))


# Angles at midpoints of (0, pi): their mean is the average over the circle.
theta = (np.arange(4000) + 0.5) * np.pi / 4000
backward = 1 - np.cos(theta)


def strength_by_angles(x):
    return x**2 * np.mean(backward * np.exp(-x**2 * backward / 2))


def strength_exponential(x):
    return x**2 * np.mean(backward / (1 + x**2 * backward)**1.5)


def peak_position(function, low=0.2, high=6.0):
    found = minimize_scalar(lambda x: -function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    assert low + 0.01 < found.x < high - 0.01
    return found.x


# --- Power spectra from the autocorrelation functions (unit height and length)
for q in (0.3, 1.1, 2.5):
    direct = 2 * np.pi * quad(lambda r: r * j0(q * r) * np.exp(-r * r), 0, 10)[0]
    assert abs(direct - spectrum(q, 1, 1)) < 1e-8
    direct = 2 * np.pi * quad(lambda r: r * j0(q * r) * np.exp(-np.sqrt(2) * r),
                              0, 30, limit=300)[0]
    assert abs(direct - np.pi / (1 + q * q / 2)**1.5) < 1e-7


# --- Matrix element: triangular well (2m = 1, force = 1) over a corrugated wall
# z = a cos(G x). Waves at +G/2 and -G/2 mix; first order predicts splitting a.
def corrugated_level(wave, G, a):
    phase = 2 * np.pi * (np.arange(64) + 0.5) / 64
    harmonics = np.arange(4) + 0.5
    basis = wave(np.outer(phase, harmonics))
    wall = a * np.cos(phase)[:, None]

    def determinant(energy):
        offset = (harmonics * G)**2 - energy
        scale = airy(offset)[0]
        scale[0] = 1.0
        values = basis * airy(wall + offset)[0] / scale
        return np.linalg.det(basis.T @ values / 32)

    centre = -ai_zeros(1)[0][0] + G**2 / 4
    return brentq(determinant, centre - a, centre + a, xtol=1e-14)


splitting_ratios = []
for G in (0.5, 1.0, 2.0):
    a = 0.005
    splitting = corrugated_level(np.cos, G, a) - corrugated_level(np.sin, G, a)
    splitting_ratios.append(splitting / a)
assert np.allclose(splitting_ratios, 1, atol=2e-3)

# --- Golden rule summed over a plane of final states with a narrow energy window
axis = np.arange(-1.2, 1.2, 0.004) + 0.002
kx, ky = np.meshgrid(axis, axis)
k_final = np.hypot(kx, ky)
width = 0.01
window = (np.exp(-((k_final**2 - 1) / 2 / width)**2 / 2)
          / (width * np.sqrt(2 * np.pi)))
golden_errors = []
for length in (0.6, 1.7):
    integrand = (spectrum(np.hypot(kx - 1, ky), 1, length)
                 * (1 - kx / k_final) * window)
    golden = 2 * np.pi * integrand.sum() * 0.004**2 / (2 * np.pi)**2
    golden_errors.append(golden / relaxation_rate(1, length, 1, 1, 1) - 1)
assert np.max(np.abs(golden_errors)) < 3e-3

# --- Linearized Boltzmann equation on a circle of discrete directions
directions = 2 * np.pi * np.arange(200) / 200
transfer = 2 * np.abs(np.sin((directions[:, None] - directions) / 2))
jump = spectrum(transfer, 1, 1.7) / 200
collision = np.diag(jump.sum(axis=1)) - jump
response = np.linalg.lstsq(collision, np.cos(directions), rcond=None)[0]
tau_boltzmann = 2 * np.mean(response * np.cos(directions))
assert np.allclose(response, tau_boltzmann * np.cos(directions), atol=1e-8)
assert abs(tau_boltzmann * relaxation_rate(1, 1.7, 1, 1, 1) - 1) < 1e-8


# --- Position and uniqueness of the peak, limits, and behaviour at fixed length
def crossing(z):
    return 2 * z * (1 - ive(1, z) / ive(0, z))


z_peak = brentq(lambda z: crossing(z) - 1, 0.2, 3, xtol=1e-13)
x_peak = np.sqrt(2 * z_peak)
g_peak = x_peak**2 * bessel_factor(z_peak)
assert abs(peak_position(strength_by_angles) - x_peak) < 1e-5
assert abs(strength_by_angles(x_peak) - g_peak) < 1e-10
scan = np.logspace(-4, 4, 4001)
assert np.count_nonzero(np.diff(np.sign(crossing(scan) - 1))) == 1
slope = (crossing(z_peak + 1e-4) - crossing(z_peak - 1e-4)) / 2e-4
assert abs(slope * 2 * z_peak - 1) < 1e-5
assert crossing(3.0) > crossing(300.0) > 1
assert abs(strength_by_angles(0.03) / 0.03**2 - 1) < 2e-3
assert abs(strength_by_angles(30) * np.sqrt(np.pi) * 30 - 1) < 5e-3
fixed_length = [strength_by_angles(x) / x**2 for x in np.linspace(0.05, 10, 200)]
assert np.all(np.diff(fixed_length) < 0)

# --- Silicon (100) inversion layer (levels without the oxide's image potential)
m_t, m_l = 0.19, 0.916
kappa_si, kappa_ox = 11.7, 3.9
density_cm, depletion_cm = 3e12, 1e12
height_nm, length_nm = 0.2, 2.0
n_s = density_cm * 1e-14 * BOHR_NM**2
n_dep = depletion_cm * 1e-14 * BOHR_NM**2
height, length = height_nm / BOHR_NM, length_nm / BOHR_NM
force = 4 * np.pi / kappa_si * (n_dep + n_s / 2)
k_f = np.sqrt(np.pi * n_s)      # two spins and two valleys
e_f = k_f**2 / (2 * m_t)


def well_states(potential, step, mass, last):
    return eigh_tridiagonal(1 / (mass * step**2) + potential,
                            np.full(len(potential) - 1, -0.5 / (mass * step**2)),
                            select="i", select_range=(0, last))


def inversion_layer(points, box_nm):
    step = box_nm / BOHR_NM / points
    z = step * np.arange(1, points)
    potential = force * z
    for _ in range(400):
        wave = well_states(potential, step, m_l, 0)[1][:, 0]
        profile = wave**2 / step
        inside = cumulative_trapezoid(np.append(0, profile), dx=step, initial=0)
        local = 4 * np.pi / kappa_si * (n_dep + n_s * (1 - inside))
        updated = cumulative_trapezoid(local, dx=step, initial=0)[1:]
        change = np.max(np.abs(updated - potential))
        potential = potential + 0.4 * (updated - potential)
        if change < 1e-9:
            break
    assert change < 1e-8
    return z, step, potential, profile


z, step, potential, profile = inversion_layer(600, 30)
levels = well_states(potential, step, m_l, 5)[0]
levels_other = well_states(potential, step, m_t, 5)[0]
gap = levels[1] - levels[0]
gap_other = levels_other[0] - levels[0]
assert min(gap, gap_other) > e_f
_, fine_step, fine_potential, _ = inversion_layer(1200, 30)
fine = well_states(fine_potential, fine_step, m_l, 1)[0]
_, box_step, box_potential, _ = inversion_layer(900, 45)
wide = well_states(box_potential, box_step, m_l, 1)[0]
mesh_shift = fine[1] - fine[0] - gap
box_shift = wide[1] - wide[0] - gap
assert abs(mesh_shift) * MEV < 0.2 and abs(box_shift) * MEV < 0.05

# Moving the wall into the frozen potential must cost the mean force per length.
moved = [well_states(fine_potential[i:], fine_step, m_l, 0)[0][0]
         for i in range(3)]
wall_force = (-3 * moved[0] + 4 * moved[1] - moved[2]) / (2 * fine_step)
assert abs(wall_force / force - 1) < 3e-3

z_example = (k_f * length)**2 / 2
rate = relaxation_rate(k_f, length, m_t, force, height)
energy_scale = np.pi * m_t * (force * height / k_f)**2
length_peak = x_peak / k_f
rate_peak = relaxation_rate(k_f, length_peak, m_t, force, height)


def mobility_at(length_in_nm):
    r = relaxation_rate(k_f, length_in_nm / BOHR_NM, m_t, force, height)
    return MOBILITY_CM2 / (r * m_t)


# --- Static screening by the layer itself, with the image charge of the oxide
image = (kappa_si - kappa_ox) / (kappa_si + kappa_ox)
state_density = 4 * m_t / (2 * np.pi)
q_table = np.linspace(0, 2 * k_f, 30)
distance, total = np.abs(z[:, None] - z), z[:, None] + z
q_times_v = [2 * np.pi / kappa_si * step**2 * (profile @ (
    np.exp(-q * distance) + image * np.exp(-q * total)) @ profile)
    for q in q_table]
q_angles = 2 * k_f * np.sin(theta / 2)
dielectric = 1 + state_density * np.interp(q_angles, q_table, q_times_v) / q_angles


def strength_screened(x):
    return x**2 * np.mean(backward * np.exp(-x**2 * backward / 2) / dielectric**2)


x_example = k_f * length
screen_ratio = strength_screened(x_example) / strength_by_angles(x_example)
x_screened = peak_position(strength_screened)
x_exponential = peak_position(strength_exponential)
exponential_ratio = strength_exponential(x_example) / strength_by_angles(x_example)


# --- Temperature: unscreened average over the Fermi edge at fixed density
def thermal_mobility(length_au, kelvin):
    kt = kelvin * KELVIN
    eta = np.log(np.expm1(e_f / kt))
    u = np.linspace(max(-eta, -40), 40, 8001)
    energy = np.maximum(kt * (u + eta), 0)
    weight = energy / np.cosh(u / 2)**2
    tau = 1 / relaxation_rate(np.sqrt(2 * m_t * energy), length_au, m_t,
                              force, height)
    return MOBILITY_CM2 * np.sum(tau * weight) / np.sum(weight) / m_t


mobility = mobility_at(length_nm)
cold_ratio = thermal_mobility(length, 4) / mobility
warm_ratio = thermal_mobility(length, 300) / mobility
assert abs(cold_ratio - 1) < 0.01
x_warm = peak_position(lambda x: 1 / thermal_mobility(x / k_f, 300))

kt_warm = 300 * KELVIN


def subband_filling(chemical):
    low = 2 * m_t / np.pi * kt_warm * np.logaddexp(0, (chemical - levels) / kt_warm)
    high = (4 * np.sqrt(m_t * m_l) / np.pi * kt_warm
            * np.logaddexp(0, (chemical - levels_other) / kt_warm))
    return low, high


chemical = brentq(lambda c: sum(map(np.sum, subband_filling(c))) - n_s,
                  levels[0] - 1, levels[0] + 0.1)
outside_share = 1 - subband_filling(chemical)[0][0] / n_s

# --- Acoustic phonons in the equipartition estimate, rough silicon constants
# Equipartition fails at 4 K: phonons at 2k_F carry about ten times kT, and the
# true momentum relaxation rate is lower by a factor of more than a hundred.
deformation_ev, mass_density, sound = 12.0, 2330.0, 9000.0
inverse_thickness = np.sum(profile**2) * step / (BOHR_NM * 1e-9)


def phonon_rate_ps(kelvin):
    return (m_t * sc.m_e * (deformation_ev * sc.e)**2 * sc.k * kelvin
            * inverse_thickness / (sc.hbar**3 * mass_density * sound**2) * 1e-12)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Peak z", z_peak, digits=6)
show("Peak x = k L", x_peak, digits=6)
show("Peak x if autocorrelation is exp(-r^2/2L^2)", x_peak / np.sqrt(2), digits=5)
show("Peak height of G", g_peak, digits=5)
show("Corrugated wall, worst splitting/first order",
     max(splitting_ratios, key=lambda s: abs(s - 1)), digits=7)
show("Golden-rule sum, worst relative deviation", np.max(np.abs(golden_errors)),
     digits=2)
show("In-plane mass", m_t, "m_e")
show("Normal mass", m_l, "m_e")
print(f"Permittivities Si, oxide: {kappa_si}, {kappa_ox}")
show("Electron density", density_cm, "cm^-2")
show("Depletion density", depletion_cm, "cm^-2")
show("Roughness height", height_nm, "nm")
show("Correlation length", length_nm, "nm")
show("Mean field", force * FIELD_MVCM, "MV/cm")
show("Wall-shift force / mean force", wall_force / force, digits=6)
show("Fermi wavevector", k_f / BOHR_NM, "nm^-1")
show("Fermi energy", e_f * MEV, "meV")
show("x in example", x_example)
show("z in example", z_example)
show("I0(z)", iv(0, z_example), digits=5)
show("I1(z)", iv(1, z_example), digits=5)
show("exp(-z)[I0-I1]", bessel_factor(z_example))
show("G in example", x_example**2 * bessel_factor(z_example))
show("Scale hbar*pi m F^2 D^2/k^2", energy_scale * MEV, "meV")
show("Rate in example", rate / TIME_PS, "ps^-1")
show("Mobility in example", mobility, "cm2/Vs")
show("Correlation length at peak", length_peak * BOHR_NM, "nm")
show("Rate at peak", rate_peak / TIME_PS, "ps^-1")
show("Mobility at peak", mobility_at(length_peak * BOHR_NM), "cm2/Vs")
for trial in (1.0, 8.0, 16.0):
    show(f"Mobility at L = {trial:g} nm", mobility_at(trial), "cm2/Vs")
show("Gap to second subband", gap * MEV, "meV")
show("Gap to other valleys", gap_other * MEV, "meV")
show("Gap shift, mesh halved", mesh_shift * MEV, "meV", 2)
show("Gap shift, box 30 to 45 nm", box_shift * MEV, "meV", 2)
show("Dielectric function at q = 2k", dielectric[-1])
show("Screened/unscreened rate", screen_ratio, digits=3)
show("Peak x with screening", x_screened)
show("Exponential/Gaussian rate", exponential_ratio, digits=3)
show("Peak x, exponential correlation", x_exponential)
show("Mobility ratio 4 K / 0 K", cold_ratio, digits=5)
show("Mobility ratio 300 K / 0 K", warm_ratio, digits=3)
show("k_F L of lowest mobility, 300 K", x_warm)
show("Share outside lowest subband, 300 K, levels held fixed", outside_share, digits=2)
print(f"Phonon inputs: {deformation_ev:g} eV, {mass_density:g} kg/m3, {sound:g} m/s")
show("Phonon rate by equipartition, 4 K (far too high)", phonon_rate_ps(4), "ps^-1", 2)
show("Phonon rate estimate, 300 K", phonon_rate_ps(300), "ps^-1", 2)
show("Transport rate/Fermi energy in example", rate / e_f, digits=2)
show("Transport rate/Fermi energy at peak", rate_peak / e_f, digits=2)
print("verified")
```

Printed output:

```
Peak z: 0.789978
Peak x = k L: 1.25696
Peak x if autocorrelation is exp(-r^2/2L^2): 0.88881
Peak height of G: 0.52747
Corrugated wall, worst splitting/first order: 0.9999795
Golden-rule sum, worst relative deviation: 0.00015
In-plane mass: 0.19 m_e
Normal mass: 0.916 m_e
Permittivities Si, oxide: 11.7, 3.9
Electron density: 3e+12 cm^-2
Depletion density: 1e+12 cm^-2
Roughness height: 0.2 nm
Correlation length: 2 nm
Mean field: 0.3866 MV/cm
Wall-shift force / mean force: 0.999978
Fermi wavevector: 0.307 nm^-1
Fermi energy: 18.9 meV
x in example: 0.614
z in example: 0.1885
I0(z): 1.0089
I1(z): 0.094667
exp(-z)[I0-I1]: 0.7572
G in example: 0.2854
Scale hbar*pi m F^2 D^2/k^2: 4.97 meV
Rate in example: 2.155 ps^-1
Mobility in example: 4295 cm2/Vs
Correlation length at peak: 4.094 nm
Rate at peak: 3.983 ps^-1
Mobility at peak: 2324 cm2/Vs
Mobility at L = 1 nm: 1.396e+04 cm2/Vs
Mobility at L = 8 nm: 4442 cm2/Vs
Mobility at L = 16 nm: 1.032e+04 cm2/Vs
Gap to second subband: 47.68 meV
Gap to other valleys: 46.72 meV
Gap shift, mesh halved: 0.0037 meV
Gap shift, box 30 to 45 nm: -6e-12 meV
Dielectric function at q = 2k: 2.4
Screened/unscreened rate: 0.127
Peak x with screening: 1.132
Exponential/Gaussian rate: 0.697
Peak x, exponential correlation: 1.541
Mobility ratio 4 K / 0 K: 1.0003
Mobility ratio 300 K / 0 K: 2.01
k_F L of lowest mobility, 300 K: 0.6261
Share outside lowest subband, 300 K, levels held fixed: 0.54
Phonon inputs: 12 eV, 2330 kg/m3, 9000 m/s
Phonon rate by equipartition, 4 K (far too high): 0.059 ps^-1
Phonon rate estimate, 300 K: 4.4 ps^-1
Transport rate/Fermi energy in example: 0.075
Transport rate/Fermi energy at peak: 0.14
verified
```
